# When the gas-side surface is not at equilibrium: a correction to Wagner's parabolic law

Wagner's law for an oxide scale $M_aO_b$ of thickness $x$ is

$$x^2=2k't,\qquad k'=\frac12\int_{p_{in}}^{p_g}\mathcal D\,d\ln p,\qquad \mathcal D=D_O+\frac ba D_M .$$

Here $p$ is the oxygen pressure in equilibrium with the oxide at a given depth, $p_{in}$ its value at the metal, and $p_g$ the oxygen pressure of the gas. $D_O$ and $D_M$ are the self-diffusion coefficients that set the ion mobilities. The upper limit $p_g$ contains the assumption examined here: that the outermost oxide is in equilibrium with the gas.

## Step 1. Find where the assumption enters

Let $y$ run from the metal ($y=0$) to the gas ($y=x$). Ions move down their electrochemical potential gradients. Let the electronic conductivity be much larger than the ionic one. At zero net current the gradient of the electrons' electrochemical potential is then negligible, and each ion is driven by the chemical potential gradient of its neutral element.

The Gibbs–Duhem relation for nearly fixed composition, $a\,d\mu_M+b\,d\mu_O=0$, and $d\mu_O=\frac12RT\,d\ln p$ turn both drives into one. Metal moving outward and oxygen moving inward add up to the growth rate

$$v=\frac{dx}{dt}=\frac12\,\mathcal D\,\frac{d\ln p}{dy}.$$

Fixed stoichiometry makes $v$ the same at every $y$. Integration across the scale gives

$$v\,x=\frac12\int_{p_{in}}^{p_s}\mathcal D\,d\ln p\equiv k'(p_s),$$

where $p_s$ belongs to the oxide at its outer surface.

**Predict:** what must be true of $p_s$ for $x^2=2k't$ to follow?

It must stay constant while the scale thickens. Wagner's law sets $p_s=p_g$. Write $k_0=k'(p_g)$ for the resulting constant.

## Step 2. Fix a model and its pressure exponent

Take a model memory oxide $MO$ growing on a metal electrode film at 900 °C in CO₂/CO. It is assumed to be metal-deficient, with mobile metal ions and immobile oxygen ions, so $\mathcal D=D_M$. Its defects are assumed to be dilute, doubly charged metal vacancies balanced by holes. Mass action then gives

$$c_V(2c_V)^2\propto p^{1/2}\quad\Rightarrow\quad D_M\propto c_V\propto p^{1/6}.$$

For a general power $\mathcal D\propto p^{1/n}$, with $\mathcal D_g=\mathcal D(p_g)$,

$$k_0=\frac n2\,\mathcal D_g\left[1-\left(\frac{p_{in}}{p_g}\right)^{1/n}\right]\propto p_g^{1/n}-p_{in}^{1/n}.$$

**Predict:** what happens for a metal-excess oxide, where $n$ is negative?

The term in $p_g$ then vanishes as $p_g/p_{in}$ grows, and $k_0$ approaches a value set by $p_{in}$. For positive $n$, the outer pressure keeps its influence.

The local exponent at fixed $p_{in}$ is

$$m_0=\frac{d\ln k_0}{d\ln p_g}=\frac{1/n}{1-(p_{in}/p_g)^{1/n}}.$$

It exceeds $1/n$ for positive $n$, because $p_{in}$ is not zero.

## Step 3. Let the surface reaction take time

Oxygen enters through CO₂ ⇌ CO + O(oxide). Assume a rate law with constant coefficients: the forward rate is proportional to $p_{CO_2}$, the reverse rate to $p_{CO}\,p_s^{1/2}$. The two balance at $p_s=p_g$. Expressed as a growth rate, the net supply is

$$v=w(1-u),\qquad u=\left(\frac{p_s}{p_g}\right)^{1/2},\qquad w\propto p_{CO_2}.$$

Gas transport is taken as fast, so the gas at the surface has the supplied composition.

**Predict:** must $p_s$ lie above or below $p_g$ during growth?

Below: positive $v$ requires $u<1$. For small $1-u$,

$$\ln p_s=\ln p_g+2\ln u\approx\ln p_g-2(1-u).$$

Since $dk'/d\ln p_s=\frac12\mathcal D$, the diffusion side becomes

$$v\,x\approx k_0-\mathcal D_g(1-u)=k_0-\frac{\mathcal D_g}{w}\,v .$$

Hence

$$v\approx\frac{k_0}{x+L},\qquad L=\frac{\mathcal D_g}{w}.$$

The apparent constant at thickness $x$ is therefore

$$k_{app}\equiv x\,v\approx k_0\left(1-\frac Lx\right).$$

The length $L$ contains the diffusivity at the outer surface, not its average over the scale. This is because a small change of $p_s$ alters the integral at its upper limit.

## Step 4. Integrate

**Predict:** does the correction to the growth time disappear as the scale thickens?

With $x=0$ at $t=0$,

$$t\approx\frac{x^2+2Lx}{2k_0}.$$

The absolute delay $Lx/k_0$ grows, while the relative delay $2L/x$ falls. The next term in $1/v$ falls as $1/x$ and adds a logarithm of $x$ to $t$, which grows more slowly than the delay found here.

## Step 5. Put in the model's values

Let $r=p_{CO_2}/p_{CO}$. Ideal-gas mass action for CO₂ ⇌ CO + ½O₂ gives $p_g^{1/2}\propto r$ at fixed temperature, so

$$\frac{p_{in}}{p_g}=\left(\frac{r_{in}}{r}\right)^2 .$$

The gas has $r=$ 4. The other inputs are assumed: $r_{in}=$ 0.5 for coexistence of metal and oxide, $\mathcal D_g=$ 1000 nm²/s, and $w=$ 20 nm/s at the supplied gas composition. They give $k_0=$ 1500 nm²/s and $L=$ 50.0 nm.

Evaluate the correction at $x=$ 1000 nm. The last column solves $w(1-u)x=k'(p_s)$ numerically, without expanding in $1-u$, and integrates $dx/v$ for the time.

| Change relative to Wagner's law | First correction | Full model |
|---|---:|---:|
| Decrease of $k_{app}$ | 5.00 % | 4.87 % |
| Increase of growth time | 10.0 % | 10.9 % |

The time changes by twice the fraction of the rate constant in the first correction, because the growth time includes the earlier, thinner stages.

## Step 6. Return to the pressure exponent

Vary $r$ at fixed $p_{CO_2}+p_{CO}$, fixed temperature and fixed $x$.

**Predict:** will the slow surface reaction raise or lower the measured exponent?

Two effects compete. A larger $r$ raises $\mathcal D_g$ and lengthens $L$. It also raises $p_{CO_2}\propto r/(1+r)$, hence $w$, and shortens $L$. With $d\ln p_g=2\,d\ln r$ and $n=6$,

$$\frac{d\ln L}{d\ln p_g}=\frac16-\frac{1}{2(1+r)},$$

$$m=\frac{d\ln k_{app}}{d\ln p_g}\approx m_0-\frac Lx\left[\frac16-\frac1{2(1+r)}\right].$$

The first correction lowers the exponent for $r>2$ and raises it for $r<2$. For the model, $m_0=$ 0.3333 and the shift is −0.0033; the full model gives −0.0035.

**Check yourself:** if $w$ were halved at the same gas composition, what would happen to the first corrections?

$L$ would double, and so would the changes in $k_{app}$, growth time and exponent. Wagner's $k_0$ would stay the same, since it contains no surface rate.